# Dimer saddle search on a two-dimensional surface using gradients alone: a program that tests the result

```python
# RESULT UNDER TEST: a dimer search that sees only gradients and no final state
# converges, from the starts tested here, to first-order saddles of a
# two-dimensional surface. The position
# bias is -(d^2/2) H^-1 T[N,N]; the error contracts by max|1 - alpha*|lambda||.
# Symbols: d = half-length of the dimer, N = its unit axis, alpha = mobility,
# H = Hessian with eigenvalues lambda, T = tensor of third derivatives.
# Surface: V = f(x) + k/2 (y - x^2/(2 rho))^2, f' = K x (1-x/s1)(1+x/s2).
# Lengths in nm, energies in eV. Model of an interstitial atom with two exits.
import numpy as np
import sympy as sp
from scipy import constants as const

K, k, s1, s2, rho = 700.0, 1500.0, 0.080, 0.085, 0.160
mass_u, temperature = 16.0, 1000.0
half_length, mobility, max_step = 1.0e-3, 6.0e-4, 0.010
force_tol = 1.0e-9


def gradient(r):
    x, y = r
    off = y - x * x / (2 * rho)
    return np.array([K * x * (1 - x / s1) * (1 + x / s2) - k * off * x / rho,
                     k * off])


def rotation(grad, r, axis, d):
    """Angle to the softest direction, from gradients at two dimer settings."""
    g1, g2 = grad(r + d * axis), grad(r - d * axis)
    diff = (g1 - g2) / (2 * d)
    normal = np.array([-axis[1], axis[0]])
    curvature, b = diff @ axis, diff @ normal
    trial = (axis + normal) / np.sqrt(2)
    trial_curv = (grad(r + d * trial) - grad(r - d * trial)) @ trial / (2 * d)
    a = curvature - trial_curv + b
    angle = 0.5 * np.arctan2(-b, -a)
    new_axis = np.cos(angle) * axis + np.sin(angle) * normal
    return angle, new_axis / np.linalg.norm(new_axis), curvature, (g1 + g2) / 2


def dimer_search(grad, start, axis, d=half_length, alpha=mobility,
                 cap=max_step, tol=force_tol, max_iter=600):
    calls = [0]

    def counted(r):
        calls[0] += 1
        return grad(r)

    r = np.array(start, float)
    axis = np.array(axis, float) / np.linalg.norm(axis)
    history, converged = [], False
    for _ in range(max_iter):
        for _ in range(30):
            angle, new_axis, curvature, g = rotation(counted, r, axis, d)
            if abs(angle) < 1e-9:
                break
            axis = new_axis
        history.append([r[0], r[1], curvature, np.linalg.norm(g), calls[0]])
        if curvature < 0 and np.linalg.norm(g) < tol:
            converged = True
            break
        along = (g @ axis) * axis
        step = alpha * (along if curvature > 0 else 2 * along - g)
        length = np.linalg.norm(step)
        if length > cap:
            step *= cap / length
        r = r + step
    return converged, r, axis, curvature, np.array(history)


# Exact reference from symbolic algebra
X, Y = sp.symbols("x y", real=True)
Kq, kq, s1q, s2q, rq = [sp.Rational(str(v)) for v in (K, k, s1, s2, rho)]
V = (Kq * (X**2 / 2 + X**3 / 3 * (1 / s2q - 1 / s1q) - X**4 / (4 * s1q * s2q))
     + kq / 2 * (Y - X**2 / (2 * rq))**2)
energy = sp.lambdify((X, Y), V, "numpy")
sym_gradient = sp.lambdify((X, Y), [V.diff(X), V.diff(Y)], "numpy")
sym_hessian = sp.lambdify((X, Y), sp.hessian(V, (X, Y)), "numpy")
sym_third = sp.lambdify((X, Y), [[[sp.diff(V, p, q, w) for w in (X, Y)]
                                for q in (X, Y)] for p in (X, Y)], "numpy")


def hessian(r):
    return np.array(sym_hessian(*r), float)


rng = np.random.default_rng(4)
for r in rng.uniform(-0.1, 0.1, (50, 2)):
    assert np.allclose(gradient(r), sym_gradient(*r), rtol=1e-10, atol=1e-10)
y_channel = sp.solve(V.diff(Y), Y)[0]
x_roots = sorted(sp.solve(sp.expand(V.diff(X).subs(Y, y_channel)), X))
points = [np.array([float(v), float(y_channel.subs(X, v))]) for v in x_roots]
assert len(points) == 3
assert np.allclose([p[0] for p in points], [-s2, 0, s1], atol=1e-12)
left, minimum, right = points
assert np.all(np.linalg.eigvalsh(hessian(minimum)) > 0)
barriers = []
for saddle, near, far in ((right, s1, s2), (left, s2, s1)):
    H = hessian(saddle)
    assert np.sum(np.linalg.eigvalsh(H) < 0) == 1
    assert np.isclose(np.linalg.det(H), -k * K * (1 + near / far), rtol=1e-10)
    barrier = energy(*saddle) - energy(*minimum)
    assert np.isclose(barrier, K * near**2 * (1 / 6 + near / (12 * far)))
    barriers.append(barrier)

# One rotation must solve any quadratic surface
for _ in range(200):
    A = rng.normal(size=(2, 2))
    A = A + A.T
    t = rng.uniform(0, 2 * np.pi)
    _, found, _, _ = rotation(lambda r: A @ r, np.zeros(2),
                              np.array([np.cos(t), np.sin(t)]), 1e-3)
    assert 1 - abs(found @ np.linalg.eigh(A)[1][:, 0]) < 1e-8

# Main search, begun with the axis along the stiff direction
start, start_axis = np.array([0.010, 0.004]), np.array([0.0, 1.0])
ok, R, N, C, path = dimer_search(gradient, start, start_axis)
assert ok
lam, modes = np.linalg.eigh(hessian(right))
lam_found = np.linalg.eigvalsh(hessian(R))
assert lam_found[0] < 0 < lam_found[1]
shift = R - right
T3 = np.array(sym_third(*right), float)
v = modes[:, 0]
predicted_shift = -0.5 * half_length**2 * np.linalg.solve(
    hessian(right), np.einsum("ijk,j,k->i", T3, v, v))
assert np.linalg.norm(shift - predicted_shift) < 0.01 * np.linalg.norm(shift)
assert abs(C / lam[0] - 1) < 3e-3
mode_angle = np.arctan2(abs(N[0] * v[1] - N[1] * v[0]), abs(N @ v))
assert mode_angle < 3e-3
ok, R_half, _, _, _ = dimer_search(gradient, start, start_axis,
                                   d=half_length / 2)
assert ok
shift_ratio = np.linalg.norm(shift) / np.linalg.norm(R_half - right)
assert abs(shift_ratio - 4) < 0.08
barrier_found = energy(*R) - energy(*minimum)
barrier_half = energy(*R_half) - energy(*minimum)
assert abs(barrier_found - barriers[0]) < 1e-5

# Contraction factor and stability limit of the translation
slow = 2.0e-4
ok, R_slow, _, _, slow_path = dimer_search(gradient, start, start_axis,
                                           alpha=slow)
assert ok
distance = np.linalg.norm(slow_path[:, :2] - R_slow, axis=1)
last = np.where(distance > 1e-7)[0][-1]
rate_measured = distance[last] / distance[last - 1]
rate_predicted = np.max(np.abs(1 - slow * np.abs(lam)))
assert abs(rate_measured - rate_predicted) < 0.01
alpha_limit = 2 / np.max(np.abs(lam))
too_large = 1.3e-3
assert too_large > alpha_limit
assert not dimer_search(gradient, start, start_axis, alpha=too_large)[0]

# Without force reversal the same start falls back to the minimum
descent = start.copy()
for _ in range(200):
    descent = descent - mobility * gradient(descent)
assert np.linalg.norm(descent - minimum) < 1e-9

# A start near, not on, a maximum must leave it for a saddle:
# V = cos x + 0.5 cos y, saddle at (0, pi)
ok, r_cos, _, _, _ = dimer_search(
    lambda r: np.array([-np.sin(r[0]), -0.5 * np.sin(r[1])]),
    [0.1, 0.1], [0.6, 0.8], alpha=0.5, cap=0.3)
assert ok and np.linalg.norm(r_cos - np.array([0, np.pi])) < 1e-5

# Ring of starts around the minimum
counts = [0, 0]
for t in np.deg2rad(7.5 + 15 * np.arange(24)):
    u = np.array([np.cos(t), np.sin(t)])
    ok, r, _, _, _ = dimer_search(gradient, 0.010 * u, u)
    gaps = [np.linalg.norm(r - right), np.linalg.norm(r - left)]
    assert ok and min(gaps) < 1e-4
    assert np.sum(np.linalg.eigvalsh(hessian(r)) < 0) == 1
    counts[int(np.argmin(gaps))] += 1
assert min(counts) > 0

# Harmonic rates and the size of neglected effects
kB = const.k / const.e
kT = kB * temperature
mass = mass_u * const.atomic_mass
lam_min = np.linalg.eigvalsh(hessian(minimum))


def omega(stiffness):
    return np.sqrt(abs(stiffness) * const.e * 1e18 / mass)


rates, prefactors = [], []
for saddle, barrier in zip((right, left), barriers):
    top = np.linalg.eigvalsh(hessian(saddle))[1]
    prefactors.append(omega(lam_min[0]) * omega(lam_min[1])
                      / omega(top) / (2 * np.pi))
    rates.append(prefactors[-1] * np.exp(-barrier / kT))


def anharmonic_ratio(temp):
    """Anharmonic classical flux over the harmonic rate.

    The dividing line is straight, along the stable mode of the right saddle.
    Both integrals are cut at finite limits, as V is unbounded below.
    """
    kt = kB * temp
    xs, ys = np.linspace(-s2, s1, 901), np.linspace(-0.06, 0.07, 901)
    gx, gy = np.meshgrid(xs, ys, indexing="ij")
    basin = np.sum(np.exp(-energy(gx, gy) / kt))
    basin *= (xs[1] - xs[0]) * (ys[1] - ys[0])
    t = np.linspace(-0.04, 0.04, 2001)
    w = modes[:, 1]
    line = np.sum(np.exp(-energy(right[0] + t * w[0], right[1] + t * w[1])
                         / kt)) * (t[1] - t[0])
    harmonic = (np.sqrt(lam_min[0] * lam_min[1] / lam[1]) / (2 * np.pi)
                * np.exp(-barriers[0] / kt))
    return np.sqrt(kt / (2 * np.pi)) * line / basin / harmonic


assert abs(anharmonic_ratio(100.0) - 1) < 0.01
anharmonic = anharmonic_ratio(temperature)


def reduced(stiffness):
    return const.hbar * omega(stiffness) / (const.k * temperature)


def oscillator_factor(u):
    return (u / 2) / np.sinh(u / 2)


for stiffness in (*lam_min, lam[1]):
    u = reduced(stiffness)
    level_sum = u * np.sum(np.exp(-u * (np.arange(2000) + 0.5)))
    assert np.isclose(level_sum, oscillator_factor(u), rtol=1e-9)
u_top = reduced(lam[0])
tunnelling = (u_top / 2) / np.sin(u_top / 2)
e_grid = np.linspace(-30, 40, 140001)
transmission = 1 / (1 + np.exp(-2 * np.pi * e_grid / u_top))
kappa = np.sum(transmission * np.exp(-e_grid)) * (e_grid[1] - e_grid[0])
assert abs(kappa - tunnelling) < 1e-5
quantum = (tunnelling * oscillator_factor(reduced(lam[1]))
           / np.prod([oscillator_factor(reduced(q)) for q in lam_min]))

print(f"K, k = {K:.0f}, {k:.0f} eV/nm^2")
print(f"s1, s2, rho = {s1:.3f}, {s2:.3f}, {rho:.3f} nm")
print(f"half-length d = {half_length:.4f} nm; step cap = {max_step:.3f} nm")
print(f"mobility alpha = {mobility:.1e} nm^2/eV")
print(f"force tolerance = {force_tol:.0e} eV/nm")
print(f"start = ({start[0]:.3f}, {start[1]:.3f}) nm; "
      f"axis = ({start_axis[0]:.0f}, {start_axis[1]:.0f})")
print("step   x (nm)    y (nm)   C (eV/nm^2)  |F| (eV/nm)")
for i in np.unique(np.linspace(0, len(path) - 1, 10).astype(int)):
    q = path[i]
    print(f"{i:3d}  {q[0]:9.6f} {q[1]:9.6f} {q[2]:10.2f}  {q[3]:.3e}")
print(f"translations = {len(path) - 1}; gradient calls = {int(path[-1, 4])}")
loose = np.where((path[:, 2] < 0) & (path[:, 3] < 0.1))[0][0]
loose_error = energy(*path[loose, :2]) - barriers[0]
print(f"|F| < 0.1 eV/nm first at step {loose}, "
      f"{int(path[loose, 4])} gradient calls")
print(f"barrier error at that step = {loose_error:.2e} eV")
print(f"exact right saddle = ({right[0]:.6f}, {right[1]:.6f}) nm")
print(f"exact left saddle = ({left[0]:.6f}, {left[1]:.6f}) nm")
print(f"dimer saddle = ({R[0]:.6f}, {R[1]:.6f}) nm")
print(f"Hessian at minimum: {lam_min[0]:.1f}, {lam_min[1]:.1f} eV/nm^2")
print(f"Hessian at exact saddle: {lam[0]:.2f}, {lam[1]:.2f} eV/nm^2")
print(f"Hessian at dimer saddle: {lam_found[0]:.2f}, "
      f"{lam_found[1]:.2f} eV/nm^2")
print(f"dimer curvature C = {C:.2f} eV/nm^2")
print(f"angle between N and exact mode = {mode_angle:.2e} rad")
print(f"position bias, measured = {np.linalg.norm(shift):.3e} nm")
print(f"position bias, predicted = {np.linalg.norm(predicted_shift):.3e} nm")
print(f"bias ratio for d and d/2 = {shift_ratio:.3f}")
print(f"barriers right, left = {barriers[0]:.4f}, {barriers[1]:.4f} eV")
print(f"dimer barrier error = {barrier_found - barriers[0]:.2e} eV")
print(f"barrier shift, d to d/2 = {barrier_half - barrier_found:.2e} eV")
print(f"contraction at alpha = {slow:.1e} nm^2/eV: "
      f"{rate_measured:.4f} measured, {rate_predicted:.4f} predicted")
print(f"contraction predicted at main alpha = "
      f"{np.max(np.abs(1 - mobility * np.abs(lam))):.4f}")
print(f"mobility limit = {alpha_limit:.3e} nm^2/eV; "
      f"no convergence at {too_large:.1e}")
print(f"24 ring starts: right exit {counts[0]}, left exit {counts[1]}")
print(f"plain descent ends {np.linalg.norm(descent):.1e} nm from minimum")
print(f"mass = {mass_u:.1f} u; T = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"prefactors right, left = {prefactors[0]/1e12:.3f}, "
      f"{prefactors[1]/1e12:.3f} THz")
print(f"hop rates right, left = {rates[0]:.3e}, {rates[1]:.3e} 1/s")
print(f"rate ratio right/left = {rates[0] / rates[1]:.2f}")
print(f"anharmonic rate factor = {anharmonic:.4f}")
print(f"tunnelling factor alone = {tunnelling:.4f}")
print(f"zero-point and tunnelling factor = {quantum:.4f}")
print(f"third mode half as stiff at saddle: factor {np.sqrt(2.0):.3f}")
print(f"barrier lower by 0.1 eV: factor {np.exp(0.1 / kT):.3f}")
print("verified")
```

It prints:

```
K, k = 700, 1500 eV/nm^2
s1, s2, rho = 0.080, 0.085, 0.160 nm
half-length d = 0.0010 nm; step cap = 0.010 nm
mobility alpha = 6.0e-04 nm^2/eV
force tolerance = 1e-09 eV/nm
start = (0.010, 0.004) nm; axis = (0, 1)
step   x (nm)    y (nm)   C (eV/nm^2)  |F| (eV/nm)
  0   0.010000  0.004000     620.05  8.529e+00
  3   0.027730  0.006745     378.03  1.698e+01
  6   0.056941  0.013538    -355.52  1.809e+01
  9   0.077867  0.019415   -1106.28  2.523e+00
 12   0.079929  0.019980   -1189.87  6.821e-02
 15   0.079983  0.019995   -1192.08  1.580e-03
 18   0.079984  0.019995   -1192.13  3.644e-05
 21   0.079984  0.019995   -1192.13  8.403e-07
 24   0.079984  0.019995   -1192.13  1.938e-08
 27   0.079984  0.019995   -1192.13  4.470e-10
translations = 27; gradient calls = 252
|F| < 0.1 eV/nm first at step 12, 156 gradient calls
barrier error at that step = -3.25e-06 eV
exact right saddle = (0.080000, 0.020000) nm
exact left saddle = (-0.085000, 0.022578) nm
dimer saddle = (0.079984, 0.019995) nm
Hessian at minimum: 700.0, 1500.0 eV/nm^2
Hessian at exact saddle: -1192.72, 1708.90 eV/nm^2
Hessian at dimer saddle: -1192.07, 1708.86 eV/nm^2
dimer curvature C = -1192.13 eV/nm^2
angle between N and exact mode = 5.59e-06 rad
position bias, measured = 1.658e-05 nm
position bias, predicted = 1.658e-05 nm
bias ratio for d and d/2 = 4.000
barriers right, left = 1.0980, 1.2907 eV
dimer barrier error = -1.63e-07 eV
barrier shift, d to d/2 = 1.53e-07 eV
contraction at alpha = 2.0e-04 nm^2/eV: 0.7615 measured, 0.7615 predicted
contraction predicted at main alpha = 0.2844
mobility limit = 1.170e-03 nm^2/eV; no convergence at 1.3e-03
24 ring starts: right exit 12, left exit 12
plain descent ends 5.2e-50 nm from minimum
mass = 16.0 u; T = 1000 K; kT = 0.08617 eV
prefactors right, left = 9.688, 9.626 THz
hop rates right, left = 2.834e+07, 3.010e+06 1/s
rate ratio right/left = 9.41
anharmonic rate factor = 0.9853
tunnelling factor alone = 1.0177
zero-point and tunnelling factor = 1.0251
third mode half as stiff at saddle: factor 1.414
barrier lower by 0.1 eV: factor 3.191
verified
```
